\section*{Fragment length of a brittle oxide on yielding metal}

A flat oxide film of thickness $t$ lies on a thick metal. The metal is stretched along $x$, the normal $z$ points from the metal into the oxide, and nothing strains along $y$. Cracks run along $y$ through the whole film, so that a fragment is a strip $0\le x\le L$, with $L$ measured in the unstressed oxide. Forces are counted per unit width, tension is positive, and inertia is left out. The results hold under four premises.

\begin{itemize}
\item[(P1)] The oxide is an initially unstressed elastic membrane with plane-strain modulus $E'$. Its stress $\sigma(x)$ is the average of $\sigma_{xx}$ over the thickness, and its strain $\sigma/E'$ is small. Its upper face and its ends carry no traction.
\item[(P2)] The oxide cracks where $\sigma$ reaches a strength $s$ that is the same at every point. Cracks form one at a time.
\item[(P3)] The metal obeys the Tresca condition with a constant shear yield stress $k$, and the oxide does not detach from it.
\item[(P4)] The metal has a uniform imposed strain $\varepsilon$, rising from zero, except in a thin rigid-plastic layer under the oxide. This layer takes up the slip $w(x)$, the displacement of the metal below it minus that of the oxide. Let $\tau(x)$ be the traction along $+x$ that the metal exerts on the oxide. Where $|\tau|<k$ the slip stays fixed; where the slip changes, $|\tau|=k$ and $\tau$ has the sign of the change.
\end{itemize}

\subsection*{Problem 1. How tension enters a fragment}

Find the force balance of a fragment and the greatest tension that it permits at a given distance from an end.

\paragraph{Solution.}
\emph{The sign of the traction.} The lower face of the oxide, $z=0$, has the outward normal $-z$, so $\tau=-\sigma_{xz}(x,0)$. Integrate the equilibrium condition $\partial_x\sigma_{xx}+\partial_z\sigma_{xz}=0$ from $z=0$ to $z=t$. The free upper face contributes nothing, which leaves
\begin{equation}
t\,\frac{d\sigma}{dx}+\tau=0,\qquad \sigma(0)=\sigma(L)=0 .
\label{eq:balance}
\end{equation}

\emph{Why the shear yield stress appears.} The Tresca condition limits the shear stress on every plane in the metal to $k$. The interface is such a plane, and traction is continuous across it, so $|\tau|\le k$. By \eqref{eq:balance} the slope of $\sigma$ cannot exceed $k/t$ in magnitude. Integration from each end gives
\begin{equation}
\sigma(x)\le\frac{k}{t}\,\min(x,\,L-x).
\label{eq:ceiling}
\end{equation}

\emph{The length scale.} According to \eqref{eq:ceiling}, the tension needs at least the distance
\begin{equation}
\delta=\frac{s\,t}{k}
\label{eq:delta}
\end{equation}
to climb from zero to $s$. Over this transfer length the shear force $k\delta$ equals the breaking force $st$. No elastic modulus has been used so far.

\subsection*{Problem 2. Whether the metal delivers its full shear stress}

Inequality \eqref{eq:ceiling} is a ceiling, and a crack needs a stress that is actually reached. Show that, before it cracks, a fragment under rising strain has the profile
\begin{equation}
\sigma(x)=\min\left(E'\varepsilon,\ \frac{kx}{t},\ \frac{k(L-x)}{t}\right),
\label{eq:profile}
\end{equation}
by checking this profile against the force balance and the slip rule.

\paragraph{Solution.}
\emph{The three zones.} The profile vanishes at both ends. It rises over the distance
\begin{equation}
a=\frac{E'\varepsilon t}{k}
\end{equation}
and, if $2a<L$, has a plateau between $x=a$ and $x=L-a$. Equation \eqref{eq:balance} requires $\tau=-k$ on the rising branch, $\tau=0$ on the plateau and $\tau=+k$ on the falling branch. The metal thus pulls each end outward.

\emph{The direction of slip.} The gradient of the slip is the difference of the two strains,
\begin{equation}
\frac{dw}{dx}=\varepsilon-\frac{\sigma}{E'} .
\label{eq:slip}
\end{equation}
On the plateau the oxide follows the metal and $w=0$. Integrating from $x=a$ into the left zone gives
\begin{equation}
w=-\frac{k\,(a-x)^2}{2tE'},\qquad
\frac{\partial w}{\partial\varepsilon}=-(a-x),\qquad 0\le x\le a ,
\end{equation}
where the derivative includes the growth of $a$ with $\varepsilon$. The slip becomes more negative as the strain rises, so (P4) yields $\tau=-k$, as required. The right zone is the mirror image.

\emph{When the plateau is used up.} For $2a\ge L$ the two zones meet and the profile is a triangle that no longer depends on $\varepsilon$. By symmetry the centre moves with the metal, and \eqref{eq:slip} gives $\partial w/\partial\varepsilon=x-L/2$. This is negative in the left half and positive in the right half, again matching the tractions. Both cases are covered by the peak stress
\begin{equation}
\sigma_{\max}=\min\left(E'\varepsilon,\ \frac{kL}{2t}\right).
\label{eq:peak}
\end{equation}

\emph{The factor of two.} Once the plateau is used up ($2a\ge L$), the tensile force $t\sigma_{\max}$ at the centre balances the shear force on one half of the fragment, which is then $kL/2$. The shear force on the other half is the equal and opposite pull and is not to be added to it.

\subsection*{Problem 3. Where a crack can form, and what it leaves}

Find the condition for a new crack and its possible positions. Show that each of the two pieces again has the profile \eqref{eq:profile}, with its own length.

\paragraph{Solution.}
\emph{Two conditions.} Both entries in \eqref{eq:peak} must reach $s$, so cracking requires
\begin{equation}
\varepsilon\ge\varepsilon_c=\frac{s}{E'}
\qquad\mbox{and}\qquad L\ge2\delta .
\label{eq:crack}
\end{equation}
At $\varepsilon=\varepsilon_c$ the slip zones have the length $a=\delta$, and the whole plateau stands at the stress $s$. The crack can therefore form at any position $x=\ell$ with
\begin{equation}
\delta\le\ell\le L-\delta .
\label{eq:window}
\end{equation}
This window shrinks to the midpoint for $L=2\delta$. In a longer fragment the premises do not single out the midpoint.

\emph{The piece after the crack.} Keep the strain at $\varepsilon_c$ and consider the left piece, $0\le x\le\ell$. Before the crack its stress was $\min(s,\,kx/t)$. The proposed new stress is $\min(s,\,kx/t,\,k(\ell-x)/t)$. The two agree up to $x_1=\max(\ell/2,\,\ell-\delta)$, and beyond $x_1$ the change $\Delta\sigma$ is negative. No new slip is needed for $x\le x_1$, and \eqref{eq:slip} gives for the remainder
\begin{equation}
\Delta w(x)=-\frac{1}{E'}\int_{x_1}^{x}\Delta\sigma\,dx'>0 ,
\qquad x_1<x\le\ell .
\end{equation}
The oxide retracts from the new crack, and (P4) supplies $\tau=+k$, which is the traction that the new falling branch needs.

\emph{Overlapping zones.} If $\ell<2\delta$, the point $x_1=\ell/2$ lies inside the old slip zone. Between $\ell/2$ and $\delta$ the traction then reverses from $-k$ to $+k$, in agreement with the sign of $\Delta w$. The same argument applies to the right piece, so \eqref{eq:profile} holds after every crack and the reasoning can be repeated.

\subsection*{Problem 4. The final lengths}

A film starts with a length $L_0\ge2\delta$. Prove that cracking comes to an end, find the range of the final lengths, and show that the range cannot be narrowed.

\paragraph{Solution.}
\emph{The lower limit comes from the parent.} By \eqref{eq:window}, every crack lies at least $\delta$ from both ends of the fragment that it divides. No piece shorter than $\delta$ is produced. There can be at most $L_0/\delta$ pieces, so the sequence of cracks ends.

\emph{The upper limit comes from the piece itself.} By \eqref{eq:crack}, a piece with $L\ge2\delta$ cracks again at the strain $\varepsilon_c$. When the sequence has ended, every piece therefore satisfies
\begin{equation}
\boxed{\ \frac{s\,t}{k}\le L<\frac{2\,s\,t}{k}\ }
\label{eq:result}
\end{equation}

\emph{Further stretching.} Each final piece has the triangular profile, with the peak $kL/(2t)<s$. However far the metal is stretched, its velocity relative to the centre of a piece points outward in both halves. The tractions stay at $\mp k$, the peak is unchanged, and no further crack forms. The modulus $E'$ fixes the strain at which the film breaks but drops out of the lengths.

\emph{Both limits are sharp.} Take a parent of length $3\delta-\eta$, with $0<\eta\le\delta$, and let it crack at $\ell=\delta$. The pieces have the lengths $\delta$ and $2\delta-\eta$, and both are final. The first attains the lower limit, and the second approaches the upper limit as $\eta\to0$.

\emph{A special sequence.} If every crack is placed at a midpoint, $m$ rounds of halving give equal pieces,
\begin{equation}
L=\frac{L_0}{2^m},\qquad m=\left\lfloor\log_2\frac{L_0}{\delta}\right\rfloor ,
\label{eq:halving}
\end{equation}
where the brackets denote the integer part. Their place within \eqref{eq:result} depends on $L_0$. A mean length thus requires a premise about where the cracks fall.

\subsection*{Problem 5. The mean length for random cracks}

Let the film be infinitely long, and let each new crack fall with uniform probability on the plateaus that remain. Find the mean final length.

\paragraph{Solution.}
\emph{Counting.} Use the reduced length $\xi=L/\delta$. Order the cracks by a variable $\theta$ such that, in a step $d\theta$, a unit reduced length of plateau receives on average $d\theta$ cracks. Let $n(\xi,\theta)\,d\xi$ be the number of fragments in the interval $d\xi$ per unit reduced length of film. A fragment with $\xi\ge2$ is lost at a rate equal to its plateau length $\xi-2$. A parent longer than $\xi+1$ yields a piece of length $\xi$ by a crack at either of two positions. Hence, for $\xi\ge1$,
\begin{equation}
\frac{\partial n}{\partial\theta}
=-\max(\xi-2,\,0)\,n+2\int_{\xi+1}^{\infty}n(\xi',\theta)\,d\xi' .
\label{eq:rate}
\end{equation}

\emph{The pieces that can still break.} For $\xi\ge2$ insert $n=A(\theta)\,e^{-(\xi-2)\theta}$. The terms proportional to $\xi-2$ cancel, leaving $dA/d\theta=2Ae^{-\theta}/\theta$. The solution is
\begin{equation}
A=\theta^2\,\Phi(\theta),\qquad
\Phi(\theta)=\exp\left(-2\int_0^\theta\frac{1-e^{-v}}{v}\,dv\right).
\end{equation}
The constant factor is fixed by the start of the process. These pieces make up the fraction $\int_2^\infty\xi n\,d\xi=(1+2\theta)\Phi$ of the film, and this must tend to one as $\theta\to0$.

\emph{The number of cracks.} The plateau length per unit length of film is $\int_2^\infty(\xi-2)\,n\,d\xi=\Phi$. It is also the rate at which cracks appear, so their final number per unit reduced length and the mean fragment length are
\begin{equation}
N_\infty=\int_0^\infty\Phi(\theta)\,d\theta ,\qquad
\bar L=\frac{1}{N_\infty}\,\frac{s\,t}{k}.
\label{eq:mean}
\end{equation}
Quadrature gives $N_\infty$ = 0.7476, so $\bar L$ is 1.338 times $\delta$.

\emph{Why the mean is not the middle of the range.} For $1\le\xi<2$, equation \eqref{eq:rate} has no loss term, and integration over $\theta$ gives
\begin{equation}
n(\xi,\infty)=2\int_0^\infty\theta\,\Phi(\theta)\,e^{-(\xi-1)\theta}\,d\theta .
\end{equation}
The integrand decreases with $\xi$ at every $\theta>0$. Short pieces therefore outnumber long ones, and the mean lies below $3\delta/2$.

\subsection*{Problem 6. From fragments to a bonding surface}

A long film has broken, and the metal surface has been stretched to $\lambda$ times its original length, with $\lambda\ge1+\varepsilon_c$. Find the bare fraction of the surface and the mean gap. Then find how \eqref{eq:result} changes when a second metal body touches the oxide.

\paragraph{Solution.}
\emph{The oxide keeps nearly its length.} The triangular profile lengthens a fragment by
\begin{equation}
\Delta L=\frac{2}{E'}\int_0^{L/2}\frac{kx}{t}\,dx
=\frac{\varepsilon_c L^2}{4\delta}.
\end{equation}
By \eqref{eq:result}, $\Delta L/L$ lies between $\varepsilon_c/4$ and $\varepsilon_c/2$. So does the mean strain $\bar e$ of the oxide, defined as the total elongation divided by the total length.

\emph{The gaps take the rest.} Per unit original length, the surface now measures $\lambda$ and the oxide covers $1+\bar e$. There is one gap per fragment, so the bare fraction $f$ and the mean gap $\bar g$ are
\begin{equation}
f=1-\frac{1+\bar e}{\lambda},\qquad
\bar g=(\lambda-1-\bar e)\,\bar L .
\label{eq:bare}
\end{equation}
The ratio $s/k$ sets the width of the gaps through $\bar L$, while the limits on $f$ contain just $\lambda$ and $\varepsilon_c$. When two such surfaces face each other, bare metal is opposite bare metal over the fraction $f$ if their gaps coincide. If the two patterns are statistically independent, the expected fraction is $f^2$.

\emph{Counting loaded faces.} Now replace the free upper face in (P1) by contact with an identical, equally stretched metal that obeys (P3) and (P4). Keep the ends free of traction and keep the criterion $\sigma=s$. The contact pressure has no component along $x$ and does not enter the force balance. A single film between the two bodies obeys $t\,d\sigma/dx+2\tau=0$, so both limits in \eqref{eq:result} are halved. Two films of thickness $t$ that are pressed together and crack as one layer obey $2t\,d\sigma/dx+2\tau=0$. This is \eqref{eq:balance} again, and the limits \eqref{eq:result} stand unchanged.

\subsection*{Problem 7. Native alumina on aluminium}

Aluminium at room temperature carries a native oxide of thickness 3 nm, loaded on one face. Assume for the model an oxide strength $s$ = 2 GPa, an oxide modulus $E'$ = 200 GPa and a shear yield stress $k$ = 50 MPa. For the elastic response take a crystal with its cube axes along $x$, $y$ and $z$, and use the compiled room-temperature values listed by Blaschke, $C_{11}$ = 106.75 GPa and $C_{12}$ = 60.41 GPa. Check that the metal yields before the oxide cracks. Then find the fragment lengths, and the bare fraction and mean gap at $\lambda$ = 1.5.

\paragraph{Solution.}
\emph{The order of events.} In the elastic metal $\varepsilon_{yy}=0$ and $\sigma_{zz}=0$, so $\varepsilon_{zz}=-C_{12}\varepsilon/C_{11}$ and
\begin{equation}
\sigma_{xx}=\left(C_{11}-\frac{C_{12}^2}{C_{11}}\right)\varepsilon\equiv M\varepsilon ,\qquad
\sigma_{yy}=\left(C_{12}-\frac{C_{12}^2}{C_{11}}\right)\varepsilon .
\end{equation}
Since $0<C_{12}<C_{11}$, the stress $\sigma_{yy}$ lies between zero and $\sigma_{xx}$. The Tresca condition is then $\sigma_{xx}=2k$, reached at the strain $\varepsilon_Y=2k/M$. With $M$ = 72.6 GPa this strain is 0.138\,\%. The oxide cracks at the larger strain $\varepsilon_c$ = 1\,\%, so it breaks on metal that is already yielding.

\emph{The lengths.} The transfer length \eqref{eq:delta} is 40 times the oxide thickness. By \eqref{eq:result}, the final fragments are between 120 nm and 240 nm long. Random cracking gives, by \eqref{eq:mean}, a mean of 161 nm. A strip of initial length 5000 nm that is halved repeatedly according to \eqref{eq:halving} ends in pieces of 156 nm.

\emph{The openings.} Inserting the two limits of $\bar e$ into \eqref{eq:bare} puts the bare fraction between 33\,\% and 33.2\,\%. For random cracking the mean gap lies between 79.5 nm and 79.9 nm. Two such surfaces with independent patterns have bare metal opposite bare metal over about 11\,\% of their area.

\emph{What the lengths rest on.} These numbers belong to the model, because $s$, $k$ and $E'$ are assumed. The fragment lengths depend on the assumed values through the single ratio $s/k$. Doubling $k$ at fixed $s$ moves the range for the same 3 nm oxide to between 60 nm and 120 nm, and the ratio of the upper to the lower limit remains two.